\section*{Filling a template tube by epitaxy from its closed end}

\section{What controls the growth}

\textbf{Q.} A crystal is seeded at the closed end of an oxide tube and grows until it reaches the open mouth. If I make the tube twice as long, I expect to wait twice as long. Why should it be more complicated?

\textbf{A.} Twice the waiting time would follow from a constant growth rate. Here the atoms must travel from the mouth to the crystal, and that path shortens as the crystal grows. The rate therefore changes during the run.

Let the closed end be at $z=0$ and the mouth at $z=H$. At time $t$ the flat crystal front is at $z=h(t)$, with $h(0)=0$, and the open length is $L=H-h$. The cross-section is uniform. One species limits growth; for GaAs I take it to be the gallium carrier, which assumes that arsenic stays in excess at the front. Its number density is $c_0$ just outside the mouth and $c_s$ at the front. Let $J>0$ be the number of molecules per area and time moving from the mouth towards the front.

\textbf{Q.} You need a law for the surface. What do you assume?

\textbf{A.} A linear one. The crystal takes up atoms in proportion to $c_s$ and releases them at a fixed rate. The two balance at the equilibrium density $c_{\rm eq}$, so the net uptake is
\begin{equation}
J=k(c_s-c_{\rm eq}). \label{surface}
\end{equation}
The rate constant $k$ has the dimensions of a velocity and is held fixed during the run. I also take $c_0$ and the diffusivity $D$ as constant, let the walls neither consume nor carry the species, and set the density just inside the mouth equal to $c_0$. Each of these can be questioned later with numbers.

\textbf{Q.} And in the gas? The boundary moves, so the density profile must be changing all the time.

\textbf{A.} It changes slowly. The gas relaxes over the open length in a time of order $L^2/D$. The front needs about $L/\dot h$ to change that length appreciably. The ratio of the two times is $L\dot h/D$. With a steady profile, diffusion delivers at most $D(c_0-c_{\rm eq})/L$, and each atom adds a solid volume $\Omega$, so
\begin{equation}
\frac{L\dot h}{D}\le \Omega(c_0-c_{\rm eq})\le\Omega c_0 .
\end{equation}
The product $\Omega c_0$ compares the density of the species in the gas with that in the solid. For a dilute vapour it is tiny. If the tube starts full of fresh gas, the first uptake can exceed the steady one, but \eqref{surface} still limits it to $k(c_0-c_{\rm eq})$. The ratio is then at most $(kL/D)\,\Omega c_0$, which is also tiny unless $kL/D$ is enormous. The profile therefore soon becomes nearly the steady one for the current $L$.

With no loss at the walls, the steady profile obeys $D\,c''(z)=0$. It is a straight line from $c_s$ at the front to $c_0$ at the mouth, and
\begin{equation}
J=D\,\frac{c_0-c_s}{L}. \label{gas}
\end{equation}

\textbf{Q.} You still do not know $c_s$.

\textbf{A.} The two expressions for $J$ determine it, because molecules do not pile up at the front. Rewrite \eqref{gas} and \eqref{surface} as density drops:
\begin{equation}
c_0-c_s=\frac{L}{D}J,\qquad c_s-c_{\rm eq}=\frac1k J .
\end{equation}
Adding them cancels $c_s$:
\begin{equation}
J=\frac{c_0-c_{\rm eq}}{1/k+L/D}. \label{flux}
\end{equation}
These are two resistances in series. The surface resistance $1/k$ stays the same, while the gas resistance $L/D$ falls to zero as the tube fills.

\section{The fill time}

\textbf{Q.} Then how long does filling take?

\textbf{A.} In a time $dt$, an area $A$ receives $JA\,dt$ atoms, which occupy the volume $\Omega JA\,dt=A\,dh$. The gas displaced by the solid changes this balance only by a relative amount of order $\Omega c_0$. Hence
\begin{equation}
\frac{dh}{dt}=\Omega J=\frac{\Omega(c_0-c_{\rm eq})}{1/k+(H-h)/D}. \label{rate}
\end{equation}
Separate the variables and integrate from the closed end:
\begin{align}
\Omega(c_0-c_{\rm eq})\,t
&=\int_0^h\left(\frac1k+\frac{H-h'}{D}\right)dh' \nonumber\\
&=\frac hk+\frac{1}{D}\left(Hh-\frac{h^2}{2}\right). \label{history}
\end{align}
At the mouth $h=H$, and the bracket becomes $H^2-H^2/2=H^2/2$. Therefore
\begin{equation}
t_{\rm fill}=\frac{1}{\Omega(c_0-c_{\rm eq})}
\left(\frac Hk+\frac{H^2}{2D}\right). \label{fill}
\end{equation}
The fill time is proportional to the bracket when $\Omega(c_0-c_{\rm eq})$ is held fixed.

\textbf{Q.} Where does the half come from physically?

\textbf{A.} Each slice of crystal is supplied through the open length that remains when that slice grows. This length runs uniformly over the slices from $H$ down to zero, so its mean is $H/2$. If the gas resistance stayed at its initial value $H/D$, the second term would be $H^2/D$. If the seed already occupies a length $h_0$, the same integral starts there, and $H$ in \eqref{fill} is replaced by $H-h_0$.

\textbf{Q.} So is the time linear or quadratic in the length?

\textbf{A.} It depends on $H$ relative to $D/k$. For $H\ll D/k$ the surface is the bottleneck and $t_{\rm fill}\propto H$. For $H\gg D/k$ diffusion is the bottleneck and $t_{\rm fill}\propto H^2$. The terms are equal when $H/k=H^2/(2D)$, that is, at $H=2D/k$. In between, the local exponent is
\begin{equation}
\frac{d\ln t_{\rm fill}}{d\ln H}
=\frac{H(1/k+H/D)}{H/k+H^2/(2D)}
=\frac{1+kH/D}{1+kH/(2D)}, \label{exponent}
\end{equation}
where the last step divides top and bottom by $H/k$. It rises from 1 to 2.

\textbf{Q.} Can I find the front position at an intermediate time?

\textbf{A.} Yes. Put $h=H-L$ in \eqref{history}. The diffusion bracket becomes
\begin{equation}
H(H-L)-\tfrac12(H-L)^2=\tfrac12(H-L)(H+L)=\tfrac12(H^2-L^2).
\end{equation}
Multiply \eqref{history} by $2D$ and collect the terms in $L$:
\begin{equation}
L^2+\frac{2D}{k}L=H^2+\frac{2D}{k}H-2D\Omega(c_0-c_{\rm eq})t .
\end{equation}
Adding $(D/k)^2$ to both sides completes both squares. Since $L\ge0$, the positive root applies:
\begin{equation}
L(t)=-\frac Dk+\sqrt{\left(H+\frac Dk\right)^2-2D\Omega(c_0-c_{\rm eq})t}. \label{position}
\end{equation}

\textbf{Q.} I am still uneasy about the steady profile. Has it been tested against a gas that is allowed to lag?

\textbf{A.} Yes, by solving the diffusion equation with the moving front, for $kH/D=2$ and $c_{\rm eq}=0.1c_0$, starting from gas at uniform density $c_0$. At 90\% filling, the time differed from \eqref{history} by $-1.05\%$ for $\Omega c_0=0.02$ and by $-0.52\%$ for $\Omega c_0=0.01$. The shift halves with the density ratio. Linear extrapolation to zero ratio reproduced the law to the printed precision of $0.001\%$, at half filling as well.

\section{Diffusion in a narrow tube}

\textbf{Q.} What is $D$ when the tube is narrower than the distance between gas collisions? The molecules then hit walls, not each other.

\textbf{A.} The walls randomize the motion. Take a round tube of radius $R=d/2$, and let a molecule leave the wall diffusely, with no memory of its arrival. Far from the ends, the density varies linearly over the short distance between wall encounters.

Consider a point in a cross-section, and a molecule passing it at angle $\theta$ to the $z$ axis. If $\rho$ is the distance back to the wall measured within the cross-section, the molecule left the wall an axial distance $\rho\cot\theta$ earlier. It carries the density of that place, $c-\rho\cot\theta\,c'$. Molecules with mean speed $\bar v$ contribute $c\bar v\cos\theta/(4\pi)$ to the axial flux per unit solid angle. The uniform part cancels between forward and backward directions, leaving
\begin{align}
J_z&=-\frac{\bar v c'}{4\pi}
\int_0^\pi \cos\theta\cot\theta\sin\theta\,d\theta
\int_0^{2\pi}\rho\,d\phi \nonumber\\
&=-\frac{\bar v c'}{4\pi}\,\frac{\pi}{2}\,2\pi\langle\rho\rangle
=-\frac{\pi}{4}\bar v\langle\rho\rangle c' .
\end{align}
The first integral is $\int_0^\pi\cos^2\theta\,d\theta=\pi/2$, and $\langle\rho\rangle$ is averaged over directions and over the cross-section.

To find this average, fix a direction and cut the disc into parallel chords. A chord at offset $b$ from the centre has length $\ell=2\sqrt{R^2-b^2}$, and the mean distance from its points to one end is $\ell/2$. Weighting each chord by its area $\ell\,db$ gives
\begin{equation}
\langle\rho\rangle=\frac{1}{\pi R^2}\int_{-R}^{R}\frac{\ell^2}{2}\,db
=\frac{2}{\pi R^2}\int_{-R}^{R}(R^2-b^2)\,db=\frac{8R}{3\pi}.
\end{equation}
Comparison with $J_z=-Dc'$ yields
\begin{equation}
D=\frac{\pi}{4}\,\frac{8R}{3\pi}\,\bar v=\frac{d\,\bar v}{3}. \label{knudsen}
\end{equation}
As long as transport is through the gas alone, a narrower tube therefore has a smaller $D$ as well as a smaller area.

\textbf{Q.} And does $k$ have a molecular meaning?

\textbf{A.} Take $c_{\rm eq}=0$ and let a molecule react with probability $s$ when it hits the front. The incident and returning fluxes differ by $J$, and in a nearly isotropic gas their mean is $c_s\bar v/4$. The incident flux is thus $c_s\bar v/4+J/2$. Setting $J=s(c_s\bar v/4+J/2)$ and solving for $J$ gives
\begin{equation}
k=\frac{J}{c_s}=\frac{\bar v}{4}\,\frac{s}{1-s/2},\qquad
s=\frac{k}{\bar v/4+k/2}. \label{sticking}
\end{equation}

\section{A gallium arsenide example}

\textbf{Q.} Put numbers in. Which term wins in a real process?

\textbf{A.} Take GaAs grown from metal-organic vapour at 823 K in 60 Torr of hydrogen, in a tube with $H=2000$ nm and $d=60$ nm. I choose $k=1000$ cm/s and a gallium carrier pressure of 0.50 mTorr at the mouth, with $c_{\rm eq}$ negligible. The carrier is taken as monomethylgallium, of mass 84.76 u.

Its mean speed is $\bar v=\sqrt{8k_BT/(\pi m)}=4.534\times10^4$ cm/s, so \eqref{knudsen} gives
\begin{equation}
D=\frac{(60\times10^{-7}\,{\rm cm})(4.534\times10^4\,{\rm cm/s})}{3}
=0.0907\ {\rm cm^2/s}.
\end{equation}
By \eqref{sticking}, the chosen $k$ means $s=0.0845$. The cubic cell, with edge about 0.565 nm, holds four gallium atoms, so $\Omega=0.0451\ {\rm nm^3}$. With $c_0=p/(k_BT)=5.867\times10^{12}\ {\rm cm^{-3}}$, we get $\Omega c_0=2.645\times10^{-10}$. The steady profile is well justified.

The two parts of the fill time are
\begin{align}
\frac{H}{k\,\Omega c_0}&=\frac{2.000\times10^{-4}\,{\rm cm}}
{(1000\,{\rm cm/s})(2.645\times10^{-10})}=756\ {\rm s},\\
\frac{H^2}{2D\,\Omega c_0}&=834\ {\rm s}.
\end{align}
Their sum is 1590 s, or 26.5 min. Neither term wins: the tube is close to the crossover length $2D/k=1814$ nm.

\textbf{Q.} How uneven is the growth?

\textbf{A.} Equation \eqref{rate} gives 0.825 nm/s at the start and 2.645 nm/s at the mouth, a factor $1+kH/D=3.2$. After half the fill time, \eqref{position} leaves 1246 nm open, so less than half the tube has been filled. The local exponent is 1.52. Doubling the length from 2000 to 4000 nm, with everything else fixed, raises the time from 1590 to 4847 s, a factor of 3.05. Your factor of two would need a much shorter tube.

\textbf{Q.} What if I halve the diameter?

\textbf{A.} With $H$, $k$ and $c_0$ fixed, \eqref{knudsen} halves $D$. The surface part stays at 756 s and the gas part doubles to 1668 s, for a total of about 2420 s. In the surface-limited regime the diameter would hardly matter.

\section{What the model leaves out}

\textbf{Q.} A tube has ends. Why trust a diffusion law there?

\textbf{A.} The ends do cost something. At the mouth, the flux entering from outside is $c_0\bar v/4$. Just inside, where the density is $c_m$, the inward flux is $c_m\bar v/4+J/2$, by the argument used for the front. Equating them gives $c_0-c_m=2J/\bar v$. In this estimate the mouth adds a constant resistance $2/\bar v$, and 2.1\% to the fill time. The argument assumes a nearly isotropic gas, which fails close to an open end, so it gives only the order of magnitude of the end cost. In the ballistic balance described next, the resistance beyond $1/k+L/D$ is about 1.9, 2.9 and 3.7 times $2/\bar v$ for $L=250$, 2000 and 8000 nm. It is not constant but grows roughly as $\ln L$.

A fuller test drops the diffusion equation and balances the molecules flying between wall rings, front and mouth, with diffuse re-emission and the same $s$. The increase in resistance between tubes of 2000 and 4000 nm gave $D=0.0902\ {\rm cm^2/s}$, within 1\% of \eqref{knudsen}. The fill times were:
\begin{center}
\begin{tabular}{rrr}
$H$ (nm) & equation \eqref{fill} (s) & ballistic (s)\\
500 & 241 & 256\\
1000 & 586 & 621\\
2000 & 1590 & 1669\\
4000 & 4847 & 5026
\end{tabular}
\end{center}
The law, which omits all end effects, is low by about 5\% of its own value at 2000 nm and by less in the longer tube. Narrower rings raise the two longest ballistic times by about 0.1\% and lower the ballistic $D$ to about $0.0900\ {\rm cm^2/s}$.

\textbf{Q.} Suppose the oxide wall is not perfectly inert.

\textbf{A.} Let a wall hit remove the molecule with small probability $s_w$. The loss per wall area is $s_wc\bar v/4$. A tube has wall area $4/d$ per unit volume, so the steady balance is
\begin{equation}
D c''=\frac{s_w\bar v}{d}\,c\equiv m^2D\,c,\qquad m^2=\frac{s_w\bar v}{dD}.
\end{equation}
Measure $x$ from the front towards the mouth. With $c_{\rm eq}=0$, the conditions at the front are $c(0)=c_s$ and $Dc'(0)=kc_s$, and the solution is
\begin{equation}
c(x)=c_s\left[\cosh mx+\frac{k}{mD}\sinh mx\right].
\end{equation}
Setting $c(L)=c_0$ fixes $c_s$, and the growth rate is $\Omega kc_s$. Since $dt=dL/(\Omega kc_s)$ when the open lengths are summed from 0 to $H$,
\begin{align}
t_{\rm fill}&=\frac{1}{\Omega c_0}\int_0^H
\left[\frac{\cosh mL}{k}+\frac{\sinh mL}{mD}\right]dL \nonumber\\
&=\frac{1}{\Omega c_0}\left[\frac{\sinh mH}{mk}
+\frac{\cosh mH-1}{m^2D}\right]. \label{loss}
\end{align}
As $m\to0$, $\sinh mH\to mH$ and $\cosh mH-1\to m^2H^2/2$, which recovers \eqref{fill}. For the example, $s_w=10^{-4}$ lengthens the fill by 4.2\%, but $s_w=10^{-3}$ lengthens it by 47.5\%. The ballistic calculation gives 51.3\% for the latter, relative to its own loss-free time. A small loss per hit matters because a molecule hits the wall many times.

\textbf{Q.} Molecules could also creep along the wall before leaving it.

\textbf{A.} Inside the tube, that speeds up the transport. Wall hits per unit volume and time number $c\bar v/d$. If each adds a random axial displacement of rms size $a$, the random walk adds $\bar va^2/(2d)$ to $D$. For an assumed $a=10$ nm this larger $D$ lowers the fill time by 2.1\%, provided that molecules also creep in from the surface around the mouth, in equilibrium with gas of density $c_0$. If instead molecules that creep past the mouth are simply lost, the ballistic balance with such steps gives a fill about 11\% longer, so the loss outweighs the gain. The result is also sensitive to $a$, which is only assumed: the reduction is 14\% for $a=30$ nm and 42\% for $a=100$ nm. Because the added term goes as $1/d$, halving the diameter from 60 nm raises the total $D$ once $a$ exceeds about 35 nm.

\textbf{Q.} And the hydrogen, inside and outside?

\textbf{A.} The standard hard-sphere estimate, with an assumed collision diameter of 0.5 nm, gives the carrier a diffusivity $D_g=15.8\ {\rm cm^2/s}$ in open hydrogen. This value is uncertain by about a factor of two: typical Lennard-Jones parameters give nearer $28\ {\rm cm^2/s}$, which would reduce every resistance proportional to $1/D_g$ below by the same ratio. Inside the tube, adding the resistances of wall and gas collisions lengthens the fill by 0.3\%. This rule underrates the cutting of long axial flights; a free-path estimate for an infinitely long tube gives 0.7\%. Either way the effect is below 1\%.

Outside, the mouths draw on a shared boundary layer. If they cover a fraction $\varphi$ of the wafer and the mask consumes nothing, the flux per wafer area is $\varphi J$. A layer of thickness $\delta$ then adds the resistance $\varphi\delta/D_g$. For $\varphi=10^{-3}$ and $\delta=1$ cm this costs 3.0\%, if $c_0$ now denotes the density beyond the layer. The cost is proportional to $\varphi$, so ten times as many mouths would cost about 30\%.

\textbf{Q.} How close is all this to template-assisted epitaxy as it is practised?

\textbf{A.} Oxide templates tens to hundreds of nanometres across and up to micrometres long, filled with III--V crystal near 800 K, are the setting I had in mind. The temperature and dimensions are rough typical values. The pressure at the mouth and $k$ are less certain: they are choices, not measurements, and the absolute time inherits their uncertainty. Real templates often have rectangular sections, for which the factor in \eqref{knudsen} changes. A constant $k$ is also open to doubt, because a growing crystal can change its facets. If $k$ were half as large throughout, the surface part would double and the fill time would rise by 47.6\%. The factor of one half is only an illustration, but it shows that the time in this example is sensitive to $k$.

\textbf{Q.} Then how would I tell a slow surface from slow diffusion in my own tubes?

\textbf{A.} Fill tubes of several lengths at the same diameter, temperature and mouth density, and divide each time by its length. Equation \eqref{fill} gives
\begin{equation}
\frac{t_{\rm fill}}{H}=\frac{1}{\Omega(c_0-c_{\rm eq})}
\left(\frac1k+\frac{H}{2D}\right),
\end{equation}
a straight line in $H$. Its intercept divided by its slope is $2D/k$, in which the uncertain mouth density cancels. The reading requires inert walls, the same $k$ in every tube, and growth that starts without a delay. Wall loss bends the line upwards, as \eqref{loss} shows. Any constant supply resistance, at the mouth or in the outer layer, is counted in the intercept as part of $1/k$. Slow supply from outside can therefore look like a slow surface: for $\varphi=10^{-2}$ and $\delta=1$ cm, the layer resistance $\varphi\delta/D_g$ is already 0.63 of the $1/k$ in the example. The line separates diffusion inside the tube from everything that does not depend on its length, but only approximately, since the ballistic end cost grows slowly with length. A straight-line fit to the four ballistic times above gives an intercept-to-slope ratio of about 1920 nm, against $2D/k=1814$ nm. The values used in these answers are collected in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
tube length H: 2000 nm; diameter d: 60 nm
temperature: 823 K; hydrogen: 60 Torr
excess partial pressure: 0.50 mTorr
surface rate constant k: 1000 cm/s
GaAs lattice constant (rough): 0.565 nm
volume per Ga atom Omega: 0.0451 nm^3
carrier mass: 84.76 u
mean speed v: 4.534e+04 cm/s
excess gas density: 5.867e+12 cm^-3
Omega times excess density: 2.645e-10
tube diffusivity D = d v/3: 0.0907 cm^2/s
reaction probability implied by k: 0.0845
surface resistance 1/k: 1.000e-03 s/cm
initial gas resistance H/D: 2.205e-03 s/cm
length D/k: 907 nm; equal terms at 2D/k: 1814 nm
growth rate at start: 0.825 nm/s
growth rate at mouth: 2.645 nm/s
speed-up factor 1+kH/D: 3.205
surface part of fill time: 756 s
gas part of fill time: 834 s
fill time: 1590 s = 26.5 min
open length at half the fill time: 1246 nm
local exponent d ln t/d ln H: 1.524
H = 500 nm: law 241 s, ballistic 256 s
H = 1000 nm: law 586 s, ballistic 621 s
H = 2000 nm: law 1590 s, ballistic 1669 s
H = 4000 nm: law 4847 s, ballistic 5026 s
TESTS
moving boundary, gas/solid 0.02: time shift -1.05 %
moving boundary, gas/solid 0.01: time shift -0.52 %
extrapolated to dilute gas: error 0.000 %
D from ballistic tube: 0.0902 cm^2/s
wall loss 1e-3, diffusion formula: +47.5 % in time
wall loss 1e-3, ballistic: +51.3 % in time
NEGLECTED EFFECTS, change of fill time
mouth resistance 2/v: +2.1 %
all ballistic effects, mouth included: +5.0 %
assumed collision diameter: 0.5 nm
diffusivity in open hydrogen: 15.8 cm^2/s
gas collisions inside tube: +0.30 %
assumed outer layer: 1 cm; mouth area fraction: 1e-03
outer-layer depletion: +3.0 %
wall loss probability 1e-4: +4.2 %
wall migration, rms axial step 10 nm: -2.1 %
k halved by a facet change: +47.6 %
\end{verbatim}
